\section{Berry phase as a spectroscopic frequency shift}

A geometric phase acquired in every cycle of a periodic motion grows in proportion to time, and so acts as a shift of frequency. We derive this shift for a spin whose quantisation axis precesses on a cone, find the lines that a weak probe detects, and apply the result to a quadrupole resonance in a spinning crystal.

\subsection{Premises and conventions}

A spin $I$ has dimensionless operators obeying $[I_x,I_y]=iI_z$ and its cyclic permutations, with $I_z|m\rangle=m|m\rangle$. The ladder operators $I_\pm=I_x\pm iI_y$ have the real matrix elements
\begin{equation}
c_m=\langle m+1|I_+|m\rangle=\sqrt{I(I+1)-m(m+1)} .
\end{equation}
Frequencies are angular unless divided by $2\pi$. When the quantisation axis lies along the laboratory $z$ axis, the Hamiltonian $H_0$ is axially symmetric, with $H_0|m\rangle=\hbar\epsilon_m|m\rangle$.

The axis is made to precess counterclockwise about $z$ at a constant rate $\omega>0$, along the direction $(\sin\theta\cos\omega t,\ \sin\theta\sin\omega t,\ \cos\theta)$, while the $\epsilon_m$ stay fixed. The Hamiltonian is then
\begin{equation}
H(t)=R(t)H_0R^\dagger(t),\qquad R(t)=e^{-i\omega tI_z}e^{-i\theta I_y}.
\end{equation}
In one period $T=2\pi/\omega$ the axis encloses the solid angle
\begin{equation}
\Omega=2\pi\int_0^\theta\sin\theta'\,d\theta'=2\pi(1-\cos\theta).
\end{equation}
We assume that the spin does not relax and has no further interaction apart from the weak probe introduced below.

\subsection{The co-rotating frame}

Three rotation formulas are needed:
\begin{equation}
\begin{aligned}
e^{i\theta I_y}I_ze^{-i\theta I_y}&=I_z\cos\theta-I_x\sin\theta\equiv Z,\\
e^{i\theta I_y}I_xe^{-i\theta I_y}&=I_x\cos\theta+I_z\sin\theta,\\
e^{i\omega tI_z}I_\pm e^{-i\omega tI_z}&=e^{\pm i\omega t}I_\pm .
\end{aligned}
\label{eq:bs-rot}
\end{equation}
They hold because, by the commutation relations, the left and right sides obey the same linear differential equations in the rotation angle and agree at zero angle. The first formula gives $iR^\dagger\dot R=\omega Z$.

Substituting $|\psi\rangle=R|\chi\rangle$ in $i\hbar|\dot\psi\rangle=H|\psi\rangle$ and multiplying by $R^\dagger/\hbar$, we obtain
\begin{equation}
i|\dot\chi\rangle=K|\chi\rangle,\qquad
K=\frac{H_0}{\hbar}-\omega Z
=\frac{H_0}{\hbar}-\omega\cos\theta\,I_z+\omega\sin\theta\,I_x .
\label{eq:bs-K}
\end{equation}
The operator $K$ is independent of time. Its eigenvectors, $K|a\rangle=\kappa_a|a\rangle$, therefore supply a complete orthonormal set of solutions at any rotation rate:
\begin{equation}
|\psi_a(t)\rangle=e^{-i\kappa_at}R(t)|a\rangle .
\label{eq:bs-sol}
\end{equation}

\subsection{Level shifts and the Berry phase}

Suppose first that the $\epsilon_m$ are all distinct, with smallest separation $\Delta$, and that $\omega I\ll\Delta$. Nondegenerate perturbation theory then applies to the term $-\omega Z$ in Eq.~\eqref{eq:bs-K}. Its diagonal element, $-m\omega\cos\theta$, is the first-order shift. Its off-diagonal elements, $\tfrac12c_m\omega\sin\theta$ between $m$ and $m+1$, enter at second order. Thus
\begin{equation}
\kappa_m=\epsilon_m-m\omega\cos\theta+\delta_m+O(\omega^3/\Delta^2),
\label{eq:bs-kappa}
\end{equation}
where
\begin{equation}
\delta_m=\frac{\omega^2\sin^2\theta}{4}
\left[\frac{c_m^2}{\epsilon_m-\epsilon_{m+1}}+\frac{c_{m-1}^2}{\epsilon_m-\epsilon_{m-1}}\right],
\label{eq:bs-delta}
\end{equation}
and a term that refers to a level outside $-I,\dots,I$ is omitted. The eigenvector is $|m\rangle$ up to admixtures of order $\omega/\Delta$.

To identify the geometric phase we need instantaneous eigenstates of $H(t)$ that return to themselves after one period. Since $R(T)=(-1)^{2I}R(0)$ and $e^{im\omega T}=(-1)^{2I}$, the states
\begin{equation}
|u_m(t)\rangle=e^{im\omega t}R(t)|m\rangle
\end{equation}
have this property. Their Berry connection follows from $iR^\dagger\dot R=\omega Z$:
\begin{equation}
i\langle u_m|\dot u_m\rangle=-m\omega+\omega\langle m|Z|m\rangle=-m\omega(1-\cos\theta).
\end{equation}
Its integral over a period is the Berry phase,
\begin{equation}
\gamma_m=\int_0^Ti\langle u_m|\dot u_m\rangle\,dt=-2\pi m(1-\cos\theta)=-m\Omega .
\label{eq:bs-gamma}
\end{equation}

The adiabatic limit consists in replacing the eigenvector in Eq.~\eqref{eq:bs-sol} by $|m\rangle$ and dropping $\delta_m$, whose contribution $\delta_mT$ to the phase per cycle is of order $\omega/\Delta$. The solution becomes $e^{-i\tilde\epsilon_mt}|u_m(t)\rangle$, with the quasi-energy
\begin{equation}
\hbar\tilde\epsilon_m=\hbar\epsilon_m+m\hbar\omega(1-\cos\theta)
=\hbar\epsilon_m-\frac{\hbar\gamma_m}{T}.
\label{eq:bs-level}
\end{equation}
After one cycle the state has been multiplied by $e^{-i\epsilon_mT}e^{i\gamma_m}$. The level shift is therefore $-\hbar$ times the Berry phase per unit time.

For any integer $k$, the state $e^{ik\omega t}|u_m\rangle$ is also periodic. Using it changes $\gamma_m$ by $-2\pi k$ and $\tilde\epsilon_m$ by $k\omega$, and leaves the solution unchanged. A phase defined modulo $2\pi$ thus corresponds to a frequency defined modulo $\omega$.

\subsection{The lines seen by a fixed probe}

The coupling to the probe decides which multiples of $\omega$ appear in the spectrum. Take a field along a unit vector $\mathbf e$ fixed in the laboratory, with interaction $-\hbar\omega_1\cos(\nu t)\,\mathbf e\cdot\mathbf I$, weak enough to be treated in first order. The amplitude for a transition from solution $b$ to solution $a$ is
\begin{equation}
A_{ab}(t)=i\omega_1\int_0^t\cos(\nu t')\,
\langle\psi_a(t')|\mathbf e\cdot\mathbf I|\psi_b(t')\rangle\,dt' .
\end{equation}
Write $I_0=I_z$ and $I_{\pm1}=I_\pm$, so that
\begin{equation}
\mathbf e\cdot\mathbf I=e_zI_0+\tfrac12(e_x-ie_y)I_{+1}+\tfrac12(e_x+ie_y)I_{-1}.
\end{equation}
Equation~\eqref{eq:bs-rot} gives $R^\dagger I_qR=e^{iq\omega t}B_q$ for $q=0,\pm1$, where
\begin{equation}
B_0=Z,\qquad
B_{\pm1}=I_z\sin\theta+I_\pm\cos^2\frac\theta2-I_\mp\sin^2\frac\theta2 .
\end{equation}
Consequently
\begin{equation}
\langle\psi_a|I_q|\psi_b\rangle=e^{i(\kappa_a-\kappa_b+q\omega)t}\langle a|B_q|b\rangle ,
\end{equation}
and $A_{ab}$ contains a term growing linearly in time when
\begin{equation}
\nu=|\kappa_a-\kappa_b+q\omega|,
\label{eq:bs-res}
\end{equation}
provided that $\langle a|B_q|b\rangle\neq0$. A probe along $z$ detects $q=0$, and a probe perpendicular to $z$ detects $q=\pm1$.

Consider the transition $m\to m+1$, whose frequency at rest is $\omega_0=\epsilon_{m+1}-\epsilon_m>0$. Inserting Eq.~\eqref{eq:bs-kappa} in Eq.~\eqref{eq:bs-res} yields
\begin{equation}
\nu_q=\omega_0+\omega(1-\cos\theta)+(q-1)\omega+\delta_{m+1}-\delta_m+O(\omega^3/\Delta^2).
\label{eq:bs-line}
\end{equation}
To lowest order the elements $\langle m+1|B_q|m\rangle$ are $c_m\cos^2(\theta/2)$, $-\tfrac12c_m\sin\theta$ and $-c_m\sin^2(\theta/2)$ for $q=+1$, $0$ and $-1$. The component $q=+1$ is the one that survives as $\theta\to0$. It is displaced from $\omega_0$ by
\begin{equation}
\omega(1-\cos\theta)=-\frac{\gamma_{m+1}-\gamma_m}{T},
\end{equation}
a shift independent of $m$ and of the level spacings. The other two components are sidebands lying $\omega$ and $2\omega$ below it.

The non-adiabatic correction does depend on the spacings. For a Zeeman ladder, $\epsilon_m=m\omega_0$, the identity $c_{m-1}^2-c_m^2=2m$ reduces Eq.~\eqref{eq:bs-delta} to $\delta_m=m\omega^2\sin^2\theta/(2\omega_0)$, so that
\begin{equation}
\nu_{+1}=\omega_0+\omega(1-\cos\theta)+\frac{\omega^2\sin^2\theta}{2\omega_0}+O(\omega^3/\omega_0^2).
\label{eq:bs-zeeman}
\end{equation}
This case can be checked in closed form. Here $K=(\omega_0-\omega\cos\theta)I_z+\omega\sin\theta\,I_x$ is a multiple of the spin component along a tilted axis, and its eigenvalues are $m\Lambda$ with
\begin{equation}
\Lambda=\sqrt{(\omega_0-\omega\cos\theta)^2+\omega^2\sin^2\theta}.
\end{equation}
Expanding $\nu_{+1}=\Lambda+\omega$ in powers of $\omega/\omega_0$ reproduces Eq.~\eqref{eq:bs-zeeman}.

\subsection{Quadrupole levels of a spin 3/2}

Now let $I=\tfrac32$, in zero static magnetic field and in an axially symmetric electric field gradient whose axis is fixed in a spinning crystal. We take
\begin{equation}
H_0=\frac{\hbar\omega_Q}{2}\left(I_z^2-\frac54\right),\qquad\omega_Q>0 .
\end{equation}
The doublet $m=\pm\tfrac32$ lies at $\hbar\omega_Q/2$ and the doublet $m=\pm\tfrac12$ at $-\hbar\omega_Q/2$, so the crystal at rest has a single line at $\omega_Q$. The degeneracy violates the premise of Eq.~\eqref{eq:bs-kappa}. We therefore return to $K$ and expand in $\omega/\omega_Q$ at fixed $\theta$, with $0<\theta<\pi/2$.

Order the basis as $m=\tfrac32,-\tfrac32,\tfrac12,-\tfrac12$. With $c_{1/2}=c_{-3/2}=\sqrt3$ and $c_{-1/2}=2$, Eq.~\eqref{eq:bs-K} takes the block form
\begin{equation}
K=\begin{pmatrix}
\tfrac12\omega_Q-\tfrac32\omega\cos\theta\,\sigma_z&\tfrac{\sqrt3}{2}\,\omega\sin\theta\\
\tfrac{\sqrt3}{2}\,\omega\sin\theta&-\tfrac12\omega_Q-\tfrac12\omega\cos\theta\,\sigma_z+\omega\sin\theta\,\sigma_x
\end{pmatrix},
\label{eq:bs-block}
\end{equation}
where $\sigma_x$ and $\sigma_z$ are Pauli matrices and scalars multiply the $2\times2$ unit matrix. In first order each diagonal block is diagonalised separately.

The upper block is already diagonal, because $Z$ cannot change $m$ by three. The states $m=\tfrac32s$, with $s=\pm1$, thus evolve independently in the adiabatic limit. They acquire the Abelian phases of Eq.~\eqref{eq:bs-gamma} and the shifts of Eq.~\eqref{eq:bs-level}.

In the lower block the $\sigma_x$ term mixes $m=\pm\tfrac12$ at first order. The square of $\cos\theta\,\sigma_z-2\sin\theta\,\sigma_x$ is $f^2$ times the unit matrix, with
\begin{equation}
f=\sqrt{\cos^2\theta+4\sin^2\theta},
\end{equation}
so this matrix has eigenvalues $rf$, with $r=\pm1$. Its eigenvectors $|r\rangle$ have $\langle r|\sigma_z|r\rangle=r\cos\theta/f$, and hence
\begin{equation}
|\langle m=\tfrac12s|r\rangle|^2=\frac12\left(1+sr\,\frac{\cos\theta}{f}\right).
\label{eq:bs-overlap}
\end{equation}

In second order each block gains the product of the two off-diagonal blocks, divided by $+\omega_Q$ for the upper doublet and by $-\omega_Q$ for the lower. That product is $\tfrac34\omega^2\sin^2\theta$ times the unit matrix, so each doublet moves as a whole. Up to terms of order $\omega^3/\omega_Q^2$,
\begin{equation}
\begin{aligned}
\kappa_s^{\rm upper}&=\frac{\omega_Q}{2}-\frac32s\omega\cos\theta+\frac{3\omega^2\sin^2\theta}{4\omega_Q},\\
\kappa_r^{\rm lower}&=-\frac{\omega_Q}{2}-\frac12r\omega f-\frac{3\omega^2\sin^2\theta}{4\omega_Q}.
\end{aligned}
\end{equation}
By Eq.~\eqref{eq:bs-res}, a probe along the spinning axis detects four transitions between the doublets, at
\begin{equation}
\nu_{sr}=\omega_Q-\frac32s\omega\cos\theta+\frac12r\omega f
+\frac{3\omega^2\sin^2\theta}{2\omega_Q}+O(\omega^3/\omega_Q^2).
\label{eq:bs-nqr}
\end{equation}
A transverse probe detects these frequencies displaced by $\pm\omega$. The non-adiabatic correction is three times that of a Zeeman line at the same frequency.

To lowest order the squared probe element is $|\langle m=\tfrac32s|Z|r\rangle|^2=\tfrac34\sin^2\theta\,|\langle m=\tfrac12s|r\rangle|^2$. Assume that the two states within each doublet are equally populated, so that all four transitions have the same population difference. Equation~\eqref{eq:bs-overlap} then gives their fractions of the total strength,
\begin{equation}
p_{sr}=\frac14\left(1+sr\,\frac{\cos\theta}{f}\right).
\label{eq:bs-weight}
\end{equation}

Two lines with the same $r$ share their lower state. Both $f$ and the second-order term cancel from their separation:
\begin{equation}
S=\nu_{-1,r}-\nu_{+1,r}=3\omega\cos\theta
=3\omega-\frac{\gamma_{-3/2}-\gamma_{3/2}}{T},
\label{eq:bs-split}
\end{equation}
up to terms of order $\omega^3/\omega_Q^2$. This separation measures the relative Berry phase of the $m=\pm\tfrac32$ levels.

\subsection{Numerical illustration: chlorine-35 in a spinning crystal}

Model a $^{35}$Cl nucleus as a spin $\tfrac32$ at a single axially symmetric site, with an assumed quadrupole frequency $\omega_Q/2\pi=30$~MHz. The crystal spins at $\omega/2\pi=5$~kHz about an axis at $\theta=0.7$~rad to the field-gradient axis, and the probe lies along the spinning axis.

The solid angle is $\Omega=1.478$~sr. The $m=\pm\tfrac32$ levels acquire the phases $\gamma_{\pm3/2}=\mp2.216$~rad per turn, and by Eq.~\eqref{eq:bs-level} their quasi-energies, divided by $2\pi\hbar$, shift by $\pm1763.7$~Hz. For the lower doublet $f=1.498$. The non-adiabatic term raises all four lines by $0.519$~Hz.

The table lists the offsets $(\nu_{sr}-\omega_Q)/2\pi$ of the model in hertz. They are computed from Eq.~\eqref{eq:bs-nqr} through first and through second order, and by numerical diagonalisation of Eq.~\eqref{eq:bs-block}. The strengths follow from Eq.~\eqref{eq:bs-weight}.

\begin{center}
\begin{tabular}{ccrrrc}
\hline
$s$ & $r$ & First order & Second order & Diagonalisation & $p_{sr}$\\
\hline
$+1$ & $-1$ & $-9482.19$ & $-9481.67$ & $-9481.67$ & $0.122$\\
$+1$ & $+1$ & $-1990.44$ & $-1989.93$ & $-1989.93$ & $0.378$\\
$-1$ & $-1$ & $1990.44$ & $1990.96$ & $1990.96$ & $0.378$\\
$-1$ & $+1$ & $9482.19$ & $9482.71$ & $9482.71$ & $0.122$\\
\hline
\end{tabular}
\end{center}

Before rounding, the second-order and diagonalised values differ by at most $0.040$~mHz, below the scale $\omega^3/(2\pi\omega_Q^2)=0.14$~mHz of the remainder. The two diagonalised lines with $r=+1$ are separated by $S/2\pi=11.473$~kHz. Equation~\eqref{eq:bs-split} converts this separation into $\gamma_{-3/2}-\gamma_{3/2}=2\pi(3-S/\omega)=4.4326$~rad, in agreement with the geometric value $3\Omega=4.4326$~rad.